# Office hours: lowering and raising the order of a Fermi–Dirac integral

**Student:** My notes give two rules for Fermi–Dirac integrals. Differentiation lowers the order by one, and integration raises it by one. They then apply these rules to orders at which the integral diverges. I don't accept that yet.

**Lecturer:** Let's fix the definition first. For real $j>-1$,

$$F_j(\eta)=\frac{1}{\Gamma(j+1)}\int_0^\infty x^j f\,dx,\qquad f(x,\eta)=\frac{1}{1+e^{x-\eta}} .$$

The prefactor $1/\Gamma(j+1)$ is part of the convention. At large $x$ the factor $f\le e^{\eta-x}$ secures convergence. At $x=0$ the occupation $f$ is finite and positive, so $x^j$ is integrable there for $j>-1$, and the integral diverges for $j\le -1$.

## The derivative

**Student:** You want $dF_j/d\eta$. What lets you move the derivative inside an integral with an infinite upper limit?

**Lecturer:** A dominating function. Start from

$$\frac{\partial f}{\partial\eta}=f(1-f).$$

Each further derivative keeps the form $f\,P_n(f)$ with a polynomial $P_n$, because

$$\frac{\partial}{\partial\eta}\big[fP_n(f)\big]=f(1-f)\big[P_n(f)+fP_n'(f)\big].$$

Since $0<f<1$, there is a constant $C_n$ with $|P_n(f)|\le C_n$. For all $\eta\le b$ this gives

$$\left|x^j\frac{\partial^n f}{\partial\eta^n}\right|\le C_n\,x^j e^{b-x},$$

and the right side is integrable for $j>-1$ and does not depend on $\eta$. By dominated convergence, $F_j$ has derivatives of every order, and each can be taken under the integral.

**Student:** Fine. That gives me an integral over $x^j f(1-f)$, which is not a Fermi–Dirac integral.

**Lecturer:** It becomes one by parts. The occupation depends on $x-\eta$, so $\partial f/\partial\eta=-\partial f/\partial x$. Take $j>0$:

$$\frac{dF_j}{d\eta}=-\frac{1}{\Gamma(j+1)}\int_0^\infty x^j\frac{\partial f}{\partial x}\,dx
=\frac{1}{\Gamma(j+1)}\left\{-\big[x^jf\big]_0^\infty+j\int_0^\infty x^{j-1}f\,dx\right\}.$$

The boundary term vanishes at infinity through the exponential, and at zero because $j>0$. With $\Gamma(j+1)=j\,\Gamma(j)$ the factor $j$ cancels:

$$\boxed{\frac{dF_j}{d\eta}=F_{j-1}}\qquad (j>0).$$

**Student:** Another page of my notes has an extra $j$ on the right.

**Lecturer:** Then that page uses the integral without the prefactor. Put $I_j=\Gamma(j+1)F_j$. For $j>0$ the boxed rule becomes

$$\frac{dI_j}{d\eta}=\Gamma(j+1)F_{j-1}=j\,\Gamma(j)F_{j-1}=j\,I_{j-1}.$$

Both rules are right, each in its own convention.

## Orders at and below minus one

**Student:** You assumed $j>0$. At $j=0$ the boundary term survives, and the remaining integral diverges while its factor $j$ is zero. Doesn't the rule break there?

**Lecturer:** The integration by parts breaks in that form. The function $F_0$ and its derivative are fine. Since

$$\frac{\partial}{\partial x}\Big[-\ln\!\big(1+e^{\eta-x}\big)\Big]=\frac{e^{\eta-x}}{1+e^{\eta-x}}=f,$$

we get

$$F_0(\eta)=\ln(1+e^\eta),\qquad \frac{dF_0}{d\eta}=\frac{1}{1+e^{-\eta}} .$$

We now define $F_{-1}$ to be this derivative:

$$F_{-1}(\eta)=\frac{1}{1+e^{-\eta}} .$$

**Student:** So you did not evaluate the divergent integral. You replaced it.

**Lecturer:** Yes. For $j\le-1$ the symbol $F_j$ gets a new definition. Choose a whole number $n$ with $j+n>-1$ and set

$$F_j(\eta)=\frac{d^n}{d\eta^n}F_{j+n}(\eta).$$

The derivatives exist, as we showed.

**Student:** I could choose a larger $n$ than you. Do we get the same function?

**Lecturer:** Compare $n$ with $n+1$. Because $j+n+1>0$, the rule already proved applies to $F_{j+n+1}$:

$$\frac{d^{n+1}}{d\eta^{n+1}}F_{j+n+1}=\frac{d^n}{d\eta^n}\left(\frac{dF_{j+n+1}}{d\eta}\right)=\frac{d^n}{d\eta^n}F_{j+n}.$$

So the choice of $n$ does not matter. For $j>-1$ we may take $n=0$ and recover the original integral.

**Student:** And does the derivative rule hold for the extended family?

**Lecturer:** Differentiate the definition once more:

$$\frac{dF_j}{d\eta}=\frac{d^{n+1}}{d\eta^{n+1}}F_{(j-1)+(n+1)}=F_{j-1}.$$

This is the boxed rule for every real $j$. As an example, start from order $-1/2$, where the defining integral converges:

$$F_{-3/2}(\eta)=\frac{dF_{-1/2}}{d\eta}=\frac{1}{\Gamma(1/2)}\int_0^\infty x^{-1/2}f(1-f)\,dx .$$

The integral on the right converges, and its integrand is positive.

## The integral relation

**Student:** Integrating the rule back should leave a constant. Why is there none?

**Lecturer:** Because every member of the family vanishes at $\eta\to-\infty$. Take any real $j$ and an $n$ with $m=j+n>-1$. The bound on the derivatives of $f$, together with $f\le e^{\eta-x}$, gives

$$|F_j(\eta)|\le\frac{C_n}{\Gamma(m+1)}\int_0^\infty x^m e^{\eta-x}\,dx=C_n e^\eta .$$

This tends to zero as $\eta\to-\infty$, and it makes $F_j$ integrable down to $-\infty$. Integrating $dF_{j+1}/dt=F_j(t)$ from $-\infty$ to $\eta$ then yields

$$\boxed{F_{j+1}(\eta)=\int_{-\infty}^{\eta}F_j(t)\,dt}\qquad(j\ \text{real}).$$

## An accumulation layer in silicon

**Student:** Where does this earn its keep?

**Lecturer:** In the charge of an accumulation layer. Here are the premises:

- The semiconductor is n-type and fills $z\ge0$. All quantities depend on the depth $z$ alone.
- It is in equilibrium, so the Fermi level $E_F$ is constant. Its permittivity $\varepsilon$ is uniform.
- The donors have uniform density $N_D$ and are fully ionised. Holes are left out.
- The conduction band is parabolic, and its edge follows the local potential: $E_c(z)=E_c(\infty)-q\psi(z)$, with $q>0$.
- Deep inside, $\psi$ and $d\psi/dz$ tend to zero, and the material is neutral.

With effective density of states $N_c$, the density of states is $\frac{2}{\sqrt\pi}N_c(kT)^{-3/2}\sqrt{E-E_c}$. Multiply by the occupation, put $x=(E-E_c)/kT$ and use $\Gamma(3/2)=\sqrt\pi/2$:

$$n=N_cF_{1/2}(\eta),\qquad \eta(z)=\frac{E_F-E_c(z)}{kT}=\eta_b+\frac{q\psi(z)}{kT}.$$

Neutrality in the bulk fixes $\eta_b$ through $N_D=N_cF_{1/2}(\eta_b)$.

**Student:** Poisson's equation is then nonlinear, and you don't know $\psi(z)$.

**Lecturer:** We don't need it. The equation reads

$$\frac{d^2\psi}{dz^2}=\frac{q}{\varepsilon}(n-N_D).$$

Multiply by $d\psi/dz$. The left side becomes $\frac{d}{dz}\left[\frac12\left(\frac{d\psi}{dz}\right)^2\right]$. On the right, use $q\,d\psi=kT\,d\eta$. Integrate from depth $z$ to infinity, where the slope vanishes, and reverse the sign. With the field $\mathcal E=-d\psi/dz$,

$$\frac12\mathcal E^2=\frac{kT}{\varepsilon}\int_{\eta_b}^{\eta}\big[N_cF_{1/2}(t)-N_D\big]dt .$$

**Student:** And now you raise the order.

**Lecturer:** Yes, $F_{1/2}$ integrates to $F_{3/2}$. Inserting the neutrality condition,

$$\mathcal E^2=\frac{2kTN_c}{\varepsilon}\,B(\eta),\qquad B(\eta)=F_{3/2}(\eta)-F_{3/2}(\eta_b)-(\eta-\eta_b)F_{1/2}(\eta_b).$$

**Student:** Two terms are subtracted. How do you know $B$ isn't negative?

**Lecturer:** Differentiate twice with the rule. Since $F_{3/2}'=F_{1/2}$, the function $B$ is the height of the curve $F_{3/2}$ above its tangent at $\eta_b$. Since $F_{3/2}''=F_{-1/2}>0$, the curve is strictly convex, so $B>0$ for $\eta\ne\eta_b$. The field therefore has no zero where $\psi\ne0$. With a positive surface potential, $\psi$ falls steadily into the bulk, and $\mathcal E>0$.

**Student:** The orders below $-1$ still look like decoration.

**Lecturer:** Expand about flat bands, with $\Delta=\eta-\eta_b$. The second and third derivatives of $B$ at $\eta_b$ are $F_{-1/2}(\eta_b)$ and $F_{-3/2}(\eta_b)$, so

$$B=\frac{\Delta^2}{2}F_{-1/2}(\eta_b)+\frac{\Delta^3}{6}F_{-3/2}(\eta_b)+O(\Delta^4).$$

The first correction to the quadratic law needs an order at which the defining integral diverges.

**Student:** I asked for charge, and you have a field.

**Lecturer:** Integrate Poisson's equation once over the layer. Let the subscript $s$ denote the surface $z=0$. The excess electrons per area are

$$N_s=\int_0^\infty(n-N_D)\,dz=\frac{\varepsilon}{q}\left[\frac{d\psi}{dz}\right]_0^\infty=\frac{\varepsilon\mathcal E_s}{q}
=\frac1q\sqrt{2\varepsilon kTN_c\,B(\eta_s)} ,$$

and the charge per area is $Q=-qN_s$.

## The numbers

**Student:** Give me one case.

**Lecturer:** Take $T=$ 300 K and $N_D=$ 10¹⁸ cm⁻³. Let the surface band edge lie 0.08 eV below the Fermi level. The compiled static dielectric constant of silicon is 11.7 (Ioffe Institute, 300 K). For the effective density of states I assume $N_c=$ 3 × 10¹⁹ cm⁻³, so the results belong to this model.

Solving the neutrality condition numerically gives $\eta_b=$ −3.39. At the surface, $\eta_s=$ 3.09. The band bending is $kT(\eta_s-\eta_b)=$ 0.168 eV.

The three parts of $B(\eta_s)$ are:

| Term | Value |
|---|---|
| $F_{3/2}(\eta_s)$ | 8.22 |
| $F_{3/2}(\eta_b)$ | 0.0335 |
| $(\eta_s-\eta_b)F_{1/2}(\eta_b)$ | 0.216 |
| $B(\eta_s)$ | 7.97 |

From these follow

- the surface field, $\mathcal E_s=$ 1.38 × 10⁶ V/cm;
- the excess sheet density, $N_s=$ 8.94 × 10¹² cm⁻²;
- the charge per area, $Q=$ −0.0143 C/m².

**Student:** What if I had written $e^\eta$ for every $F_j$, keeping your $\eta_b$ and $\eta_s$?

**Lecturer:** You would overstate the charge. By the two rules,

$$B(\eta_s)=\int_{\eta_b}^{\eta_s}\!\int_{\eta_b}^{t}F_{-1/2}(s)\,ds\,dt .$$

Your replacement puts $e^s$ in place of $F_{-1/2}(s)$. Since $f<e^{s-x}$, we have $F_{-1/2}(s)<e^s$, so your double integral is larger. In this case the sheet density would come out larger by a factor of 1.65.

**Student:** So the charge comes from raising the order once, and the comparison from lowering it.

**Lecturer:** Yes: $F_{1/2}$ counts the electrons, its integral $F_{3/2}$ gives the squared field, and its derivative $F_{-1/2}$ gives the curvature that makes the squared field positive.